# Fitting Drude reflectivity: why infrared data fix only density over mass: test program

```python
"""
Result under test: normal-incidence reflectivity of a Drude semiconductor,
  eps = b - A/(w(w+ig)),  A = n e^2/(eps0 m),  R = |(sqrt(eps)-1)/(sqrt(eps)+1)|^2,
determines A, g and b, but density n and mass m only through n/m.
A Hall density removes the ambiguity; a dc conductivity does not.
Symbols: nu wavenumber (cm^-1), A squared plasma wavenumber (cm^-2),
g scattering rate (cm^-1), b background permittivity, n density (cm^-3),
m conductivity mass in free-electron masses. Fits use logarithms of parameters.
The sample is n-type silicon with rough typical parameters; data are synthetic.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import least_squares, brentq

rng = np.random.default_rng(12345)
RAD = 2 * np.pi * sc.c * 100.0          # rad/s per cm^-1
UNIT = 1e6 * sc.e**2 / (sc.epsilon_0 * sc.m_e) / RAD**2
CM_PER_EV = sc.e / (sc.h * sc.c * 100.0)

# ---------- sample (rough typical values for heavily doped n-type silicon)
density = 5e19
mass_long, mass_trans = 0.92, 0.19
mobility = 100.0                        # cm^2/(V s)
background = 11.7
temperature = 300.0
noise = 0.002                           # absolute error of R
hall_error = 0.03                       # relative error of Hall density
mass = 3 / (1 / mass_long + 2 / mass_trans)
rate = sc.e / (mass * sc.m_e * mobility * 1e-4) / RAD
strength = UNIT * density / mass
nu = np.arange(400.0, 3001.0, 20.0)
truth = np.log([strength, rate, background])


def permittivity(k, A, g, b):
    return b - A / (k * (k + 1j * g))


def reflectivity(eps):
    index = np.sqrt(eps + 0j)
    return np.abs((index - 1) / (index + 1))**2


def model3(p, k=nu):
    """R and its analytic Jacobian for p = (ln A, ln g, ln b)."""
    A, g, b = np.exp(p)
    eps = permittivity(k, A, g, b)
    index = np.sqrt(eps)
    r = (index - 1) / (index + 1)
    dr = 1 / (index * (index + 1)**2)
    deps = np.array([-A / (k * (k + 1j * g)),
                     1j * A * g / (k * (k + 1j * g)**2),
                     b * np.ones_like(k)])
    return np.abs(r)**2, 2 * np.real(np.conj(r) * dr * deps).T


CHAIN = np.array([[1., -1., 0., 0.], [0., 0., 1., 0.], [0., 0., 0., 1.]])


def model4(q):
    """The same for q = (ln n, ln m, ln g, ln b)."""
    R, J = model3(CHAIN @ q + np.array([np.log(UNIT), 0., 0.]))
    return R, J @ CHAIN


def marquardt(model, start, data):
    """Levenberg-Marquardt with identity damping."""
    p = np.array(start, float)
    damping = 1e-2
    R, J = model(p)
    cost = np.sum((data - R)**2)
    for _ in range(300):
        step = np.linalg.solve(J.T @ J + damping * np.eye(len(p)),
                               J.T @ (data - R))
        if np.linalg.norm(step) < 1e-10:
            break
        R_new, J_new = model(p + step)
        cost_new = np.sum((data - R_new)**2)
        if cost_new < cost:
            p, R, J, cost = p + step, R_new, J_new, cost_new
            damping = max(damping / 10, 1e-6)
        else:
            damping *= 10
    return p, np.sqrt(cost / len(data))


# ---------- Drude response against time integration of Newton's equation
w_t, g_t, A_t, b_t = 2.0, 1.0, 3.0, 5.0
run = solve_ivp(lambda t, v: -g_t * v + np.cos(w_t * t), (0, 41.3), [0.0],
                rtol=1e-10, atol=1e-12)
amplitude = (permittivity(w_t, A_t, g_t, b_t) - b_t) * w_t / (1j * A_t)
assert abs(run.y[0, -1] - np.real(amplitude * np.exp(-1j * w_t * 41.3))) < 1e-7

# ---------- high-frequency expansion: remainder must fall as w^-6
x = sp.symbols('x', positive=True)
R_sym = ((sp.sqrt(x) - 1) / (sp.sqrt(x) + 1))**2
R0, R1, R2 = [float(sp.diff(R_sym, x, j).subs(x, 4).evalf()) if j
              else float(R_sym.subs(x, 4)) for j in range(3)]
assert abs(R1 - 2 * (2 - 1) / (2 * (2 + 1)**3)) < 1e-12


def remainder(w, A=1.0, g=0.3):
    series = R0 - R1 * A / w**2 + (R1 * A * g**2 + R2 * A**2 / 2) / w**4
    return reflectivity(permittivity(w, A, g, 4.0)) - series


order = np.log2(abs(remainder(20.0) / remainder(40.0)))
assert abs(order - 6) < 0.1

# ---------- weak-damping position of the reflectivity minimum
fine = np.arange(500.0, 2500.0, 0.5)
sharp = fine[np.argmin(reflectivity(permittivity(fine, strength, 1.0, background)))]
ideal_min = np.sqrt(strength / (background - 1))
assert abs(sharp - ideal_min) < 1.0

# ---------- valley sum: conductivity mass and Hall factor of ellipsoids


def valley_conductivity(field):
    """Mean over valley axes, unit charge, density and scattering time."""
    cross = field * np.array([[0., -1., 0.], [1., 0., 0.], [0., 0., 0.]])
    total = np.zeros((3, 3))
    for axis in range(3):
        tensor = np.full(3, mass_trans)
        tensor[axis] = mass_long
        total += np.linalg.inv(np.diag(tensor) + cross) / 3
    return total


assert np.allclose(valley_conductivity(0.0), np.eye(3) / mass, atol=1e-12)
B = 1e-5
hall_factor = np.linalg.inv(valley_conductivity(B))[1, 0] / B
K = mass_long / mass_trans
assert abs(hall_factor - 3 * K * (K + 2) / (2 * K + 1)**2) < 1e-6

# ---------- Jacobian and ranks from finite differences of SI definitions


def observables(q):
    """R by matching fields at the surface, then logs of three extra data."""
    n, m, g, b = np.exp(q)
    n, m, g, w = n * 1e6, m * sc.m_e, g * RAD, nu * RAD
    sigma = n * sc.e**2 / (m * (g - 1j * w))
    index = np.sqrt(b + 1j * sigma / (sc.epsilon_0 * w))
    R = [abs(np.linalg.solve(np.array([[1, -1], [1, N]]),
                             np.array([-1, 1]))[0])**2 for N in index]
    extra = np.log([n * sc.e**2 / (m * g), sc.e / (m * g),
                    hall_factor / (n * sc.e)])
    return np.concatenate([R, extra])


q_true = np.log([density, mass, rate, background])
h = 1e-5
numeric = np.array([(observables(q_true + h * d) - observables(q_true - h * d))
                    / (2 * h) for d in np.eye(4)]).T
J3 = model3(truth)[1]
J4 = model4(q_true)[1]
size = len(nu)
assert np.max(np.abs(numeric[:size] - J4)) < 1e-8
singular = np.linalg.svd(numeric[:size], compute_uv=False)


def rank(rows):
    s = np.linalg.svd(rows, compute_uv=False)
    return int(np.sum(s > 1e-6 * s[0]))


rank_R = rank(numeric[:size])
ranks = [rank(np.vstack([numeric[:size], numeric[size + j]])) for j in range(3)]
assert rank_R == 3 and ranks == [3, 4, 4]
# with mobility as coordinate, ln g = constant - ln m - ln(mobility)
to_mobility = np.array([[1., 0, 0, 0], [0, 1, 0, 0], [0, -1, -1, 0], [0, 0, 0, 1]])
assert np.max(np.abs(numeric[:size] @ to_mobility @ [1, 1, -1, 0])) < 1e-8

# ---------- fit of one noisy synthetic spectrum
clean = observables(q_true)[:size]
data = clean + noise * rng.standard_normal(size)
root = np.sqrt(data[-1])
b_start = ((1 + root) / (1 - root))**2
nu_min = nu[np.argmin(data)]
start = np.log([(b_start - 1) * nu_min**2, 0.3 * nu_min, b_start])
fit, rms = marquardt(model3, start, data)
check = least_squares(lambda p: reflectivity(permittivity(nu, *np.exp(p))) - data,
                      start, xtol=1e-12, ftol=1e-12, gtol=1e-12)
assert np.max(np.abs(check.x - fit)) < 1e-5
covariance = noise**2 * np.linalg.inv(J3.T @ J3)
errors = np.sqrt(np.diag(covariance))
assert np.all(np.abs(fit - truth) < 4 * errors)
ratio_fit = np.exp(fit[0]) / UNIT

# ---------- predicted errors against repeated noisy fits
trials = np.array([marquardt(model3, truth,
                             clean + noise * rng.standard_normal(size))[0]
                   for _ in range(400)])
scatter = trials.std(axis=0, ddof=1)
assert np.all(np.abs(scatter / errors - 1) < 0.15)   # sampling error near 3.5 %

# ---------- window restricted to the transparent side of the plasma edge
J_high = J3[nu >= 2000]
errors_high = noise * np.sqrt(np.diag(np.linalg.inv(J_high.T @ J_high)))
assert errors_high[1] > 10 * errors[1]

# ---------- four-parameter fits: the start decides the mass
four = []
for n0, m0 in [(1.5e19, 0.1), (1e20, 0.5), (5e20, 2.0)]:
    q, rms4 = marquardt(model4, [np.log(n0), np.log(m0), start[1], start[2]], data)
    assert abs(q[0] + q[1] - np.log(n0 * m0)) < 1e-5
    assert abs(q[0] - q[1] - np.log(ratio_fit)) < 1e-5
    assert abs(rms4 - rms) < 1e-8
    four.append((n0, m0, np.exp(q[0]), np.exp(q[1]), rms4))

# ---------- Hall datum added
hall_row = np.array([[1., 0., 0., 0.]])
fisher = J4.T @ J4 / noise**2 + hall_row.T @ hall_row / hall_error**2
error4 = np.sqrt(np.diag(np.linalg.inv(fisher)))
assert abs(error4[1] / np.hypot(hall_error, errors[0]) - 1) < 1e-6
hall_density = density / hall_factor
mass_naive = hall_density / ratio_fit
mass_hall = hall_factor * hall_density / ratio_fit
assert abs(np.log(mass_hall / mass)) < 4 * errors[0]

# ---------- carrier statistics for the neglected effects
kT = sc.k * temperature
valley_mass = (mass_long * mass_trans**2)**(1 / 3) * sc.m_e
states = 6 / (2 * np.pi**2) * (2 * valley_mass * kT / sc.hbar**2)**1.5
u = np.linspace(0, 60, 6001)            # energy / kT


def occupied(eta):
    return trapezoid(np.sqrt(u) / (1 + np.exp(u - eta)), u)


eta = brentq(lambda y: states * occupied(y) - density * 1e6, -10, 20)
weight = u**1.5 / (4 * np.cosh((u - eta) / 2)**2)
total = trapezoid(weight, u)
assert abs(total / (1.5 * occupied(eta)) - 1) < 1e-3
weight = weight / total
mean_energy = trapezoid(weight * u, u) * kT / sc.e
tau = u**1.5
tau = tau / trapezoid(weight * tau, u) / rate
energy_factor = trapezoid(weight * tau**2, u) * rate**2

response = np.array([trapezoid(weight * tau / (1 - 1j * k * tau), u) for k in nu])
eps_tau = background + 1j * strength / nu * response
falling = rate / (1 - 1j * nu / (mean_energy * CM_PER_EV))
eps_falling = background - strength / (nu * (nu + 1j * falling))
gap = 4.0                               # eV, rough mean interband energy
dispersive = 1 + (background - 1) / (1 - (nu / (gap * CM_PER_EV))**2)
eps_dispersive = permittivity(nu, strength, rate, dispersive)
cases = [("tau ~ E^1.5", reflectivity(eps_tau)),
         ("rate falls with freq.", reflectivity(eps_falling)),
         ("background dispersion", reflectivity(eps_dispersive)),
         ("R scale 1 % high", 1.01 * clean)]
biases = []
for name, spectrum in cases:
    p, misfit = marquardt(model3, truth, spectrum)
    assert np.all(np.isfinite(p))
    biases.append((name, 100 * np.expm1(p - truth), misfit))

# nonparabolic band E(1+aE) = k^2/2 has velocity mass 1+2aE


def band(k, a=0.5):
    return (-1 + np.sqrt(1 + 2 * a * k**2)) / (2 * a)


slope = (band(0.7 + 1e-5) - band(0.7 - 1e-5)) / 2e-5
assert abs(0.7 / slope - (1 + 2 * 0.5 * band(0.7))) < 1e-8
nonparabolicity = 0.5                   # 1/eV, rough
mass_rise = 2 * nonparabolicity * mean_energy

eps_true = permittivity(nu, strength, rate, background)
depth = 1e4 / (4 * np.pi * nu * np.sqrt(eps_true).imag)   # micrometres
curve = reflectivity(permittivity(fine, strength, rate, background))

# ---------- report
print(f"density n = {density:.2e} cm^-3, temperature = {temperature:.0f} K")
print(f"valley masses = {mass_long}, {mass_trans} m0")
print(f"conductivity mass m = {mass:.4f} m0")
print(f"mobility = {mobility:.0f} cm^2/(V s), background b = {background}")
print(f"plasma wavenumber sqrt(A) = {np.sqrt(strength):.1f} cm^-1")
print(f"scattering rate g = {rate:.1f} cm^-1")
print(f"true n/m = {density / mass:.4e} cm^-3 per m0")
print(f"window {nu[0]:.0f}-{nu[-1]:.0f} cm^-1, {size} points, noise {noise}")
print(f"R at window ends = {clean[0]:.4f}, {clean[-1]:.4f}")
print(f"R minimum = {curve.min():.4f} at {fine[np.argmin(curve)]:.1f} cm^-1")
print(f"weak-damping minimum formula = {ideal_min:.1f} cm^-1")
print(f"order of series remainder = {order:.3f} (expected 6)")
print("singular values, 4 parameters:", " ".join(f"{s:.3e}" for s in singular))
print("start sqrt(A), g (cm^-1), b: "
      f"{np.exp(start[0] / 2):.1f}, {np.exp(start[1]):.1f}, {b_start:.3f}")
print("fit sqrt(A), g (cm^-1), b: "
      f"{np.exp(fit[0] / 2):.1f}, {np.exp(fit[1]):.1f}, {np.exp(fit[2]):.3f}")
print(f"fit n/m = {ratio_fit:.4e} cm^-3 per m0, rms misfit = {rms:.5f}")
print("predicted errors of A, g, b (%):", np.round(100 * errors, 3))
print("scatter of 400 fits, A, g, b (%):", np.round(100 * scatter, 3))
print("errors, window from 2000 cm^-1 (%):", np.round(100 * errors_high, 2))
for n0, m0, n1, m1, r4 in four:
    print(f"start n={n0:.1e} cm^-3, m={m0} m0 -> n={n1:.3e}, m={m1:.4f}, rms {r4:.5f}")
print(f"rank: R alone {rank_R}; + dc conductivity {ranks[0]}; "
      f"+ mobility {ranks[1]}; + Hall {ranks[2]}")
print(f"Hall factor of valleys = {hall_factor:.4f}")
print(f"simulated Hall density = {hall_density:.3e} cm^-3, error {100*hall_error:.0f} %")
print(f"mass with Hall factor set to 1 = {mass_naive:.4f} m0")
print(f"mass with valley Hall factor = {mass_hall:.4f} m0")
print(f"error of m with Hall datum = {100 * error4[1]:.3f} %")
print(f"kT = {1000 * kT / sc.e:.2f} meV")
print(f"Fermi level above band edge = {1000 * eta * kT / sc.e:.1f} meV")
print(f"mean transport energy = {1000 * mean_energy:.1f} meV")
print(f"Hall energy factor for tau ~ E^1.5 = {energy_factor:.3f}")
print(f"Hall factor, valleys times energy = {hall_factor * energy_factor:.3f}")
print(f"interband energy used for dispersion = {gap} eV")
print("bias of fitted A (same as n/m), g, b in %, and rms misfit:")
for name, bias, misfit in biases:
    print(f"  {name}: {bias[0]:.2f}, {bias[1]:.2f}, {bias[2]:.2f}; {misfit:.5f}")
print(f"nonparabolicity = {nonparabolicity} /eV, mass rise = {100 * mass_rise:.1f} %")
print(f"largest penetration depth in window = {depth.max():.2f} um")
print("done: every assertion held")
```

Printed output:

```
density n = 5.00e+19 cm^-3, temperature = 300 K
valley masses = 0.92, 0.19 m0
conductivity mass m = 0.2583 m0
mobility = 100 cm^2/(V s), background b = 11.7
plasma wavenumber sqrt(A) = 4166.7 cm^-1
scattering rate g = 361.5 cm^-1
true n/m = 1.9355e+20 cm^-3 per m0
window 400-3000 cm^-1, 131 points, noise 0.002
R at window ends = 0.8265, 0.2661
R minimum = 0.1298 at 1365.5 cm^-1
weak-damping minimum formula = 1273.8 cm^-1
order of series remainder = 6.001 (expected 6)
singular values, 4 parameters: 6.343e+00 1.526e+00 9.302e-01 5.303e-11
start sqrt(A), g (cm^-1), b: 4025.0, 408.0, 9.759
fit sqrt(A), g (cm^-1), b: 4166.5, 361.2, 11.697
fit n/m = 1.9354e+20 cm^-3 per m0, rms misfit = 0.00189
predicted errors of A, g, b (%): [0.129 0.208 0.112]
scatter of 400 fits, A, g, b (%): [0.134 0.196 0.115]
errors, window from 2000 cm^-1 (%): [12.75 88.64  1.82]
start n=1.5e+19 cm^-3, m=0.1 m0 -> n=1.704e+19, m=0.0880, rms 0.00189
start n=1.0e+20 cm^-3, m=0.5 m0 -> n=9.837e+19, m=0.5083, rms 0.00189
start n=5.0e+20 cm^-3, m=2.0 m0 -> n=4.399e+20, m=2.2731, rms 0.00189
rank: R alone 3; + dc conductivity 3; + mobility 4; + Hall 4
Hall factor of valleys = 0.8707
simulated Hall density = 5.743e+19 cm^-3, error 3 %
mass with Hall factor set to 1 = 0.2967 m0
mass with valley Hall factor = 0.2583 m0
error of m with Hall datum = 3.003 %
kT = 25.85 meV
Fermi level above band edge = 31.8 meV
mean transport energy = 84.8 meV
Hall energy factor for tau ~ E^1.5 = 1.578
Hall factor, valleys times energy = 1.374
interband energy used for dispersion = 4.0 eV
bias of fitted A (same as n/m), g, b in %, and rms misfit:
  tau ~ E^1.5: -9.19, 23.17, 0.50; 0.00632
  rate falls with freq.: 20.51, -62.63, 3.81; 0.02983
  background dispersion: 0.34, -0.02, 0.52; 0.00033
  R scale 1 % high: 1.43, -2.44, 1.53; 0.00128
nonparabolicity = 0.5 /eV, mass rise = 8.5 %
largest penetration depth in window = 7.25 um
done: every assertion held
```
